Dear colleague,

The phase-only theory of lock-in treats the ordered moment as a rigid rod that can turn but cannot shrink. Here is where that enters, and what changes when the rod may shrink.

**The rigid result**

Take a spiral whose local polarisation has magnitude $M$ and angle $Qx+\varphi(x)$, with $Q$ a commensurate wavevector. The preferred wavevector is $Q+\delta$, with $\delta>0$. At fixed $M$ the free energy per spin is

$$f_\varphi=\frac K2(\varphi'-\delta)^2+V(1-\cos p\varphi),$$

with $K,V>0$. Time reversal sends $\varphi$ to $\varphi+\pi$, so $p$ is even in zero field; I take $p\ge4$. Energies integrated over $x$ below omit a common factor, the number of spins per unit length.

Write $q=\sqrt{V/K}$. A single soliton, in which $\varphi$ advances by $2\pi/p$, obeys $\varphi'=2q\sin(p\varphi/2)$. Relative to the locked state it costs

$$E_0=\frac{8Kq}{p}-\frac{2\pi K\delta}{p},$$

which vanishes at

$$\delta_0=\frac4\pi\sqrt{\frac VK}.$$

Above $\delta_0$ the solitons form a lattice. With a modulus $0<k<1$ and the complete elliptic integrals $\mathsf K(k)$ and $\mathsf E(k)$, the spacing is $L=\frac{2k}{pq}\mathsf K(k)$. Minimising the mean energy over $k$ gives $\delta/\delta_0=\mathsf E(k)/k$. For small $k'=\sqrt{1-k^2}$,

$$L\simeq\frac{2}{pq}\ln\frac4{k'},\qquad \frac{\delta}{\delta_0}-1\simeq\frac{k'^2}{2}\left(\ln\frac4{k'}+\frac12\right).$$

To leading logarithmic order, then, the density $1/L$ vanishes as $pq/\ln[1/(\delta/\delta_0-1)]$.

**Where the assumption enters**

It enters when $K$ and $V$ are treated as constants along $x$. Both depend on $M$, and a soliton changes the force on $M$ from place to place. Restoring the amplitude gives

$$f=U(M)+\frac c2\left[M'^2+M^2(\varphi'-\delta)^2\right]+wM^p(1-\cos p\varphi).$$

Every energy that does not depend on the phase or on gradients belongs to $U$, whose minimum lies at $M_0$. The coefficients $c$ and $w$ are taken as independent of temperature. Define

$$K=cM_0^2,\qquad V=wM_0^p,\qquad A=M_0^2U''(M_0).$$

The rigid rod is the limit $V/A\to0$.

**The first correction**

Put $M=M_0(1+m)$. To the order needed,

$$f=\text{const}+f_\varphi+\frac{Am^2}{2}+ms,\qquad s=K(\varphi'-\delta)^2+pV(1-\cos p\varphi).$$

Near threshold $s$ is of order $V$, so the minimum $m=-s/A$ is of order $V/A$. It lowers the energy density by $A^{-1}s^2/2$. The omitted terms are of order $Vm^2$ and $Am^3$. The gradient term $Km'^2/2$ is among them, because the soliton width scales as $\sqrt{K/V}$. They all enter at the next order in $V/A$.

The phase profile also adjusts, but $E_0$ is stationary about the rigid profile, so this too changes the energy only at the next order. The rigid profile can therefore be used in the correction. The locked state has its own amplitude shift, with $s=K\delta^2$, which must be subtracted:

$$\Delta E=-\frac{1}{2}\int_{-\infty}^{\infty}\frac{s^2-K^2\delta^4}{A}\,dx.$$

Let $\chi=p\varphi/2$, so that $dx=d\chi/(pq\sin\chi)$, and set $\delta=\delta_0$. With $a=2p+4$ and $d=4/\pi$,

$$s=V\left(a\sin^2\chi-4d\sin\chi+d^2\right).$$

The integral becomes $V^2J/(pq)$, where

$$J=\int_0^\pi\left[a^2\sin^3\chi-8ad\sin^2\chi+(16+2a)d^2\sin\chi-8d^3\right]d\chi.$$

Integrating term by term,

$$J=\frac{16}{3}(p+2)\left(p-4+\frac{24}{\pi^2}\right).$$

Setting $E_0+\Delta E=0$ gives the threshold for a single soliton:

$$\boxed{\;\delta_c=\frac4\pi\sqrt{\frac VK}\left[1-\frac{p+2}{3}\left(p-4+\frac{24}{\pi^2}\right)\frac VA\right]\;}$$

to first order in $V/A$. The coefficient of $V/A$ in the square bracket is negative for $p\ge4$, so a soft amplitude narrows the locked range. Both states gain energy by adjusting $M$, and the soliton gains more.

The moment is not simply reduced across the soliton. At the centre, its fractional change relative to the locked state is $-2(p+2-8/\pi)V/A$. In the wings, where $\sin\chi<8/[\pi(p+2)]$, the moment is larger than in the locked state.

**How large is it near 10 K?**

Your crystal is $\mathrm{CuB_2O_4}$. The numbers here belong to a model spin-half spiral magnet at 10 K and make no claim about the crystal itself. I assume $p=4$, an ordering temperature $T_N=$ 20 K, and, at the working temperature, $K=$ 0.4 meV nm$^2$ and $V=$ 0.005 meV per spin.

Molecular-field theory supplies the missing stiffness $A$. With $M$ the polarisation as a fraction of saturation,

$$U=-\frac{k_BT_N}{2}M^2+k_BT\left[\frac{1+M}2\ln(1+M)+\frac{1-M}2\ln(1-M)\right].$$

Its minimum satisfies $M_0=\tanh(T_NM_0/T)$, and

$$A=M_0^2\left(\frac{k_BT}{1-M_0^2}-k_BT_N\right).$$

| Quantity in the model | Value |
|---|---|
| $M_0$ | 0.958 |
| $A$ | 7.92 meV |
| $V/A$ | 6.32 × 10⁻⁴ |
| rigid threshold $\delta_0$ | 0.1424 rad/nm |
| corrected threshold $\delta_c$ | 0.1419 rad/nm |
| reduction of the threshold | 0.307 % |
| reduction of $M$ at the soliton centre | 0.436 % |

For these parameters the first correction is below one per cent. The moment is stiff at this temperature, and the lock-in energy is small beside $A$.

**What happens on warming**

Close to $T_N$ the same $U$ gives $M_0^2\simeq3(T_N-T)/T_N$ and $A\simeq\frac23k_BT_NM_0^4$. Hence

$$\frac VA\simeq\frac{3w}{2k_BT_N}M_0^{p-4}.$$

For $p\ge6$ the relative correction vanishes as $(T_N-T)^{(p-4)/2}$. For $p=4$ it tends to a constant, which in this model is 2.52 %, larger than at 10 K. In either case $\sqrt{V/K}\propto M_0^{(p-2)/2}$ still sets the leading power, so to this order the locked range closes as

$$\delta_c\propto(T_N-T)^{(p-2)/4}.$$

With $p=4$, letting the moment shrink therefore changes the prefactor of this law and leaves its exponent alone.